# Diffusion Among Gaussian Traps with a Common Barrier Energy: a numerical check

```python
"""Diffusion among Gaussian traps that share one barrier energy.
Result under test: D = a^2 nu exp(-U/kT - sigma^2/(2 (kT)^2)).
a: lattice spacing; nu: attempt rate per neighbour; U, sigma: mean and
standard deviation of trap depth below the common barrier; kT: thermal energy.
Lattice tests use a = nu = 1 and energies in kT. The example uses nm, eV, K.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit
from scipy.stats import norm

rng = np.random.default_rng(7)
gauss_x = np.linspace(-12.0, 18.0, 30001)
gauss_weight = norm.pdf(gauss_x) * (gauss_x[1] - gauss_x[0])


def gauss_average(values):
    """Average over a standard normal variable by direct quadrature."""
    return float(np.sum(gauss_weight * values))


# ---- Diffusion from the lowest Bloch eigenvalue of the master equation ----
side = 6
sites = np.arange(side**3)
grid = sites.reshape(side, side, side)
neighbours = [np.roll(grid, -1, axis=ax).ravel() for ax in range(3)]


def lowest_decay(depth, barrier, wave_number):
    matrix = np.zeros((sites.size, sites.size), dtype=complex)
    for ax, nb in enumerate(neighbours):
        bond = np.exp(-barrier[ax])
        matrix[sites, sites] += bond * np.exp(-depth)
        matrix[nb, nb] += bond * np.exp(-depth[nb])
        phase = np.exp(1j * wave_number) if ax == 0 else 1.0
        hop = bond * np.exp(-(depth + depth[nb]) / 2) * phase
        matrix[sites, nb] -= hop
        matrix[nb, sites] -= np.conj(hop)
    return np.linalg.eigvalsh(matrix)[0]


def bloch_diffusion(depth, barrier):
    q = 0.01
    one = lowest_decay(depth, barrier, q)
    two = lowest_decay(depth, barrier, 2 * q)
    return (16 * one - two) / (12 * q**2)


flat = np.zeros((3, sites.size))
depth = rng.permutation(norm.ppf((sites + 0.5) / sites.size))
d_bloch = bloch_diffusion(depth, flat)
d_dwell = 1 / np.mean(np.exp(depth))
d_gauss = np.exp(-0.5)
assert abs(d_bloch / d_dwell - 1) < 1e-4
# 216 sites cut off the far Gaussian tail, hence the wider tolerance
assert abs(d_bloch / d_gauss - 1) < 0.03

# Random barriers: trap average factors out, bond part obeys the bounds
barrier = rng.normal(0.0, 0.7, (3, sites.size))
d_both = bloch_diffusion(depth, barrier)
d_barrier = bloch_diffusion(np.zeros(sites.size), barrier)
assert abs(d_both / (d_barrier * d_dwell) - 1) < 1e-4
bond_low = 1 / np.mean(np.exp(barrier[0]))
bond_high = np.mean(np.exp(-barrier[0]))
assert bond_low < d_barrier < bond_high

# ---- Drift in a field, from the numerically solved stationary state ----
f_test = 0.8
generator = np.zeros((sites.size, sites.size))
for ax, nb in enumerate(neighbours):
    bias = f_test if ax == 0 else 0.0
    forward = np.exp(-depth + bias)
    backward = np.exp(-depth[nb] - bias)
    generator[nb, sites] += forward
    generator[sites, sites] -= forward
    generator[sites, nb] += backward
    generator[nb, nb] -= backward
system = generator.copy()
system[0] = 1.0
source = np.zeros(sites.size)
source[0] = 1.0
stationary = np.linalg.solve(system, source)
v_solved = np.sum(stationary * np.exp(-depth)
                  * (np.exp(f_test) - np.exp(-f_test)))
v_formula = 2 * np.sinh(f_test) * d_dwell
assert abs(v_solved / v_formula - 1) < 1e-8

# ---- Early and late diffusion from propagated displacements on a chain ----
cell, copies = 8, 41
cell_depth = rng.permutation(norm.ppf((np.arange(cell) + 0.5) / cell))
chain_rate = np.tile(np.exp(-cell_depth), copies)
position = np.arange(cell * copies)
chain = np.diag(-2 * chain_rate)
chain += np.diag(chain_rate[:-1], -1) + np.diag(chain_rate[1:], 1)
start = np.arange(cell) + cell * (copies // 2)


def mean_square(time):
    spread = expm(chain * time)[:, start]
    return np.sum((position[:, None] - start)**2 * spread) / cell


d_early = mean_square(1e-4) / 2e-4
d_late = (mean_square(101.0) - mean_square(99.0)) / 4
rate_mean = np.mean(np.exp(-cell_depth))
dwell_inverse = 1 / np.mean(np.exp(cell_depth))
assert abs(d_early / rate_mean - 1) < 2e-3  # finite first time step
assert abs(d_late / dwell_inverse - 1) < 1e-4

# ---- Sample-to-sample scatter of the mean dwell time ----
samples = np.exp(rng.normal(size=(4000, 400))).mean(axis=1)
scatter_seen = samples.std() / samples.mean()
scatter_law = np.sqrt((np.exp(1.0) - 1) / 400)
assert abs(scatter_seen / scatter_law - 1) < 0.08  # sampling noise


# ---- Site exclusion: equilibrium hop rate per carrier over dilute value ----
def exclusion_ratio(s, filling):
    def excess(log_activity):
        occupied = gauss_average(expit(log_activity + s * gauss_x))
        return occupied / filling - 1
    log_activity = brentq(excess, -60.0, 20.0, xtol=1e-12)
    occupation = expit(log_activity + s * gauss_x)
    flux = gauss_average(occupation * np.exp(-s * gauss_x))
    dilute = filling / gauss_average(np.exp(s * gauss_x))
    at_control = expit(log_activity + s * s)
    return flux * (1 - filling) / dilute, at_control


weak_ratio = exclusion_ratio(1.0, 1e-4)[0]
assert abs((weak_ratio - 1) / 1e-4 - (np.e - 2)) < 0.01

# ---- Tunnelling decay from the level splitting of a double well ----
mass_ratio = 0.5
kinetic = const.hbar**2 / (2 * mass_ratio * const.m_e) / const.e * 1e18


def well_pair(gap):
    h, n = 0.01, 1400
    x = np.abs((np.arange(n) - (n - 1) / 2) * h)
    potential = np.where((x > gap / 2) & (x < gap / 2 + 1.0), -1.2, 0.0)
    return eigh_tridiagonal(2 * kinetic / h**2 + potential,
                            np.full(n - 1, -kinetic / h**2),
                            eigvals_only=True, select='i',
                            select_range=(0, 1))


near, far = well_pair(2.0), well_pair(3.0)
decay_seen = 2 * np.log((near[1] - near[0]) / (far[1] - far[0]))
decay_law = 2 * np.sqrt(-far.mean() / kinetic)
assert abs(decay_seen / decay_law - 1) < 0.01

# ---- Worked example: rough regime of a porous low-k film ----
U, sigma, spacing, nu = 0.8, 0.1, 5.0, 1e13
filling, field, permittivity = 1e-5, 0.2, 2.7
barrier_sigma, breakdown = 0.03, 5.0
comb = (1e6, 100.0, 50.0)
k_ev = const.k / const.e
field_nm = field * 0.1
density = filling / (spacing * 1e-7)**3
site_count = np.prod(comb) / spacing**3
tunnel_exponent = 2 * spacing * np.sqrt(U / kinetic)

# Traps charged when empty: Coulomb barrier between two neighbours
coulomb = const.e / (4 * np.pi * const.epsilon_0 * permittivity) * 1e9
saddle = np.sqrt(coulomb / field_nm)
assert saddle > spacing / 2


def barrier_top(strength):
    """Highest energy between the traps when the field tilts them."""
    found = minimize_scalar(
        lambda x: coulomb / x + coulomb / (spacing - x) + strength * x,
        bounds=(0.2 * spacing, 0.8 * spacing), method='bounded')
    return -found.fun


# The top moves towards the starting trap, so it exceeds the midpoint value
midpoint_drop = field_nm * spacing / 2
top_rise = barrier_top(field_nm) - (barrier_top(0.0) - midpoint_drop)
rise_series = field_nm**2 * spacing**3 / (64 * coulomb)
assert abs(top_rise / rise_series - 1) < 0.05

print(f"Test, 3D lattice: D from Bloch eigenvalue = {d_bloch:.5f} a^2 nu")
print(f"Test, 3D lattice: D from mean dwell time = {d_dwell:.5f} a^2 nu")
print(f"Test, Gaussian formula at sigma = kT: D = {d_gauss:.5f} a^2 nu")
print(f"Test, chain: early D = {d_early:.4f}, mean rate = {rate_mean:.4f}")
print(f"Test, chain: late D = {d_late:.5f}, "
      f"inverse mean dwell = {dwell_inverse:.5f}")
print(f"Test, drift: solved = {v_solved:.5f}, "
      f"formula = {v_formula:.5f} a nu")
print(f"Test, random barriers: bond factor = {d_barrier:.4f}, "
      f"bounds {bond_low:.4f} to {bond_high:.4f}")
print(f"Test, dwell scatter: sampled = {scatter_seen:.4f}, "
      f"formula = {scatter_law:.4f}")
print(f"Test, tunnelling decay: double well = {decay_seen:.3f}, "
      f"formula = {decay_law:.3f} 1/nm")
print(f"Input: U = {U} eV, sigma = {sigma} eV, a = {spacing} nm")
print(f"Input: nu = {nu:.0e} 1/s, carriers per site = {filling:.0e}")
print(f"Input: field = {field} MV/cm, permittivity = {permittivity}")
print(f"Input: rough breakdown field = {breakdown} MV/cm, "
      f"field/breakdown = {field / breakdown:.3f}")
print(f"Input: barrier spread = {barrier_sigma} eV, "
      f"tunnelling mass = {mass_ratio} m_e")
print(f"Input: comb = {comb[0]:.0e} x {comb[1]:.0f} x {comb[2]:.0f} nm, "
      f"sites = {site_count:.2e}")
print(f"Carrier density = {density:.2e} 1/cm3")
print(f"Fraction of sites above barrier = {norm.cdf(-U / sigma):.1e}")
print(f"Tunnelling exponent 2 kappa a = {tunnel_exponent:.2f}")
print(f"Isolated Coulomb saddle distance = {saddle:.2f} nm")
print(f"Coulomb barrier top above tilted midpoint: "
      f"search = {top_rise * 1e3:.3f}, series = {rise_series * 1e3:.3f} meV")

for temperature in (400.0, 300.0):
    kT = k_ev * temperature
    s = sigma / kT
    tag = f"{temperature:.0f} K:"
    diffusion = (spacing * 1e-7)**2 * nu * np.exp(-U / kT - s**2 / 2)
    average = gauss_average(np.exp((U + sigma * gauss_x) / kT))
    assert abs(diffusion * average / ((spacing * 1e-7)**2 * nu) - 1) < 1e-8

    weight = np.exp(s * gauss_x)
    mean_x = gauss_average(gauss_x * weight) / gauss_average(weight)
    var_x = gauss_average((gauss_x - mean_x)**2 * weight)
    var_x /= gauss_average(weight)
    control = U + sigma**2 / kT
    assert abs(U + sigma * mean_x - control) < 1e-8
    assert abs(var_x - 1) < 1e-7
    beta, step = 1 / kT, 1e-3
    logs = [np.log(gauss_average(np.exp(b * (U + sigma * gauss_x))))
            for b in (beta - step, beta + step)]
    activation = (logs[1] - logs[0]) / (2 * step)
    assert abs(activation - control) < 1e-6

    mobility = diffusion / kT
    conductivity = const.e * density * mobility
    f = field_nm * spacing / (2 * kT)
    field_factor = np.sinh(f) / f
    current = conductivity * field * 1e6 * field_factor
    ratio, occupied = exclusion_ratio(s, filling)
    bound = np.exp((barrier_sigma / kT)**2 / 2)
    scatter = np.sqrt(np.expm1(s**2) / site_count)
    control_dwell = np.exp(control / kT) / (6 * nu)
    print(f"{tag} kT = {kT:.5f} eV, U/kT = {U / kT:.3f}, "
          f"sigma/kT = {s:.3f}")
    print(f"{tag} sigma^2/(2 kT^2) = {s**2 / 2:.3f}, "
          f"disorder factor = {np.exp(-s**2 / 2):.3e}")
    print(f"{tag} D = {diffusion:.3e} cm2/s")
    print(f"{tag} low-field mobility = {mobility:.3e} cm2/Vs")
    print(f"{tag} low-field conductivity = {conductivity:.3e} S/cm")
    print(f"{tag} current density at the field = {current:.3e} A/cm2")
    print(f"{tag} controlling depth = activation energy = "
          f"{activation:.4f} eV")
    print(f"{tag} mean dwell time = {average / (6 * nu):.3e} s")
    print(f"{tag} dwell time at controlling depth = {control_dwell:.3e} s"
          f" = {control_dwell / const.day:.3e} days")
    print(f"{tag} qFa/(2kT) = {f:.3f}, field factor = {field_factor:.3f}")
    print(f"{tag} Coulomb barrier-top factor on hop rate = "
          f"{np.exp(-top_rise / kT):.3f}")
    print(f"{tag} exclusion: hop rate/dilute = {ratio:.3f}, "
          f"controlling-site occupation = {occupied:.4f}")
    print(f"{tag} tunnelling/thermal rate for barrier width a (finite trap width raises it) = "
          f"{np.exp(U / kT - tunnel_exponent):.2e}")
    print(f"{tag} barrier-spread factor between {1 / bound:.3f} "
          f"and {bound:.3f}")
    print(f"{tag} formal standard deviation/mean of comb dwell time (dominated by very rare deep traps, not typical scatter) = {scatter:.4f}")

print("all assertions hold")
```

Running it gives:

```
Test, 3D lattice: D from Bloch eigenvalue = 0.61104 a^2 nu
Test, 3D lattice: D from mean dwell time = 0.61104 a^2 nu
Test, Gaussian formula at sigma = kT: D = 0.60653 a^2 nu
Test, chain: early D = 1.4949, mean rate = 1.4952
Test, chain: late D = 0.66882, inverse mean dwell = 0.66882
Test, drift: solved = 1.08533, formula = 1.08533 a nu
Test, random barriers: bond factor = 1.1093, bounds 0.8454 to 1.3082
Test, dwell scatter: sampled = 0.0652, formula = 0.0655
Test, tunnelling decay: double well = 6.791, formula = 6.791 1/nm
Input: U = 0.8 eV, sigma = 0.1 eV, a = 5.0 nm
Input: nu = 1e+13 1/s, carriers per site = 1e-05
Input: field = 0.2 MV/cm, permittivity = 2.7
Input: rough breakdown field = 5.0 MV/cm, field/breakdown = 0.040
Input: barrier spread = 0.03 eV, tunnelling mass = 0.5 m_e
Input: comb = 1e+06 x 100 x 50 nm, sites = 4.00e+07
Carrier density = 8.00e+13 1/cm3
Fraction of sites above barrier = 6.2e-16
Tunnelling exponent 2 kappa a = 32.40
Isolated Coulomb saddle distance = 5.16 nm
Coulomb barrier top above tilted midpoint: search = 1.460, series = 1.465 meV
400 K: kT = 0.03447 eV, U/kT = 23.209, sigma/kT = 2.901
400 K: sigma^2/(2 kT^2) = 4.208, disorder factor = 1.487e-02
400 K: D = 3.096e-12 cm2/s
400 K: low-field mobility = 8.981e-11 cm2/Vs
400 K: low-field conductivity = 1.151e-15 S/cm
400 K: current density at the field = 3.199e-10 A/cm2
400 K: controlling depth = activation energy = 1.0901 eV
400 K: mean dwell time = 1.346e-02 s
400 K: dwell time at controlling depth = 9.050e-01 s = 1.047e-05 days
400 K: qFa/(2kT) = 1.451, field factor = 1.389
400 K: Coulomb barrier-top factor on hop rate = 0.959
400 K: exclusion: hop rate/dilute = 1.017, controlling-site occupation = 0.0007
400 K: tunnelling/thermal rate for barrier width a (finite trap width raises it) = 1.02e-04
400 K: barrier-spread factor between 0.685 and 1.460
400 K: formal standard deviation/mean of comb dwell time (dominated by very rare deep traps, not typical scatter) = 0.0106
300 K: kT = 0.02585 eV, U/kT = 30.945, sigma/kT = 3.868
300 K: sigma^2/(2 kT^2) = 7.481, disorder factor = 5.635e-04
300 K: D = 5.122e-17 cm2/s
300 K: low-field mobility = 1.981e-15 cm2/Vs
300 K: low-field conductivity = 2.539e-20 S/cm
300 K: current density at the field = 8.893e-15 A/cm2
300 K: controlling depth = activation energy = 1.1868 eV
300 K: mean dwell time = 8.135e+02 s
300 K: dwell time at controlling depth = 1.444e+06 s = 1.671e+01 days
300 K: qFa/(2kT) = 1.934, field factor = 1.751
300 K: Coulomb barrier-top factor on hop rate = 0.945
300 K: exclusion: hop rate/dilute = 1.226, controlling-site occupation = 0.0213
300 K: tunnelling/thermal rate for barrier width a (finite trap width raises it) = 2.33e-01
300 K: barrier-spread factor between 0.510 and 1.961
300 K: formal standard deviation/mean of comb dwell time (dominated by very rare deep traps, not typical scatter) = 0.2806
all assertions hold
```
